# Carrying Unused Scattering Hazard Across Energy Regions in Monte Carlo Flights: verification in Python

```python
"""
Result under test: an electron accelerates through energy regions j, each with
a constant bound Gamma_j >= physical rate lambda(energy). A unit-exponential
hazard is spent at rate Gamma_j, its unused part is carried over each boundary,
and a candidate is accepted with probability lambda/Gamma_j. Then
    P(no real collision before t) = exp(-integral_0^t lambda ds).
Symbols: k_par, k_perp = wave vector along / across the force (1/nm);
gamma(e) = e(1+ALPHA e) = hbar^2 k^2/(2 m); energies eV, times fs, rates 1/fs.
Silicon-like parameters are rough typical values.
"""
import math
import random
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e * 1e15                      # eV fs
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2
KB = sc.k / sc.e                                  # eV/K
FIELD_MV = 0.5                                    # MV/cm
FORCE = FIELD_MV * 0.1                            # eV/nm
MASS, ALPHA, TEMP = 0.32, 0.5, 300.0
PHONON, A_AC, A_OP = 0.06, 0.01, 0.03             # eV, 1/fs, 1/fs
START, COS = 0.42, -0.3
WIDTH, N_REG = 0.2, 15
T_OBS = 20.0


def gamma_of(e):
    return e * (1 + ALPHA * e)


def energy_of(g):
    return ((1 + 4 * ALPHA * g) ** 0.5 - 1) / (2 * ALPHA)


def dos(e):
    """Shape of the density of states, energies counted in eV."""
    return gamma_of(e) ** 0.5 * (1 + 2 * ALPHA * e)


def rate(e, temp=TEMP):
    """Acoustic plus optical phonon scattering rate, 1/fs."""
    n = 1 / math.expm1(PHONON / (KB * temp))
    after_emission = (e - PHONON) * (e > PHONON)
    return (A_AC * temp / 300 * dos(e)
            + A_OP * (n * dos(e + PHONON) + (n + 1) * dos(after_emission)))


K0 = math.sqrt(gamma_of(START) * MASS / H2M)
K_PAR = COS * K0
K_PERP2 = K0**2 * (1 - COS**2)
K_DOT = FORCE / HBAR


def energy_at(t):
    return energy_of(H2M / MASS * ((K_PAR + K_DOT * t) ** 2 + K_PERP2))


def next_edge(k_par, j, k2_edges):
    """Next boundary: k_par there, time to it, change of region index."""
    low, high = k2_edges[j], k2_edges[j + 1]
    if k_par < 0 and low > K_PERP2:
        k_edge, step = -math.sqrt(low - K_PERP2), -1
    else:
        k_edge, step = math.sqrt(high - K_PERP2), 1
    return k_edge, (k_edge - k_par) / K_DOT, step


def flight(k2_edges, bounds, j, rule, rng):
    """One flight: time, self-scatterings, crossings, exponential draws,
    self-scatterings before T_OBS, flag for reaching the energy ceiling."""
    k_par, time = K_PAR, 0.0
    selfs = crossings = early = 0
    draws, left = 1, rng.expovariate(1.0)
    while True:
        k_edge, t_edge, step = next_edge(k_par, j, k2_edges)
        spent = bounds[j] * t_edge
        if left >= spent:
            time += t_edge
            k_par = k_edge
            left -= spent
            if j + step == len(bounds):
                return time, selfs, crossings, draws, early, 1
            if rule == "redraw":
                left = rng.expovariate(1.0)
                draws += 1
            elif rule == "carry time":            # deliberate mistake
                left *= bounds[j + step] / bounds[j]
            j += step
            crossings += 1
            continue
        dt = left / bounds[j]
        time += dt
        k_par += K_DOT * dt
        accept = rate(energy_of(H2M / MASS * (k_par**2 + K_PERP2))) / bounds[j]
        assert accept <= 1 + 1e-9
        if rng.random() < accept:
            return time, selfs, crossings, draws, early, 0
        selfs += 1
        early += time < T_OBS
        left = rng.expovariate(1.0)
        draws += 1


def simulate(k2_edges, bounds, j, rule, count, seed):
    rng = random.Random(seed)
    return np.array([flight(k2_edges, bounds, j, rule, rng)
                     for _ in range(count)], dtype=float)


def curve(force=FORCE, mass=MASS, temp=TEMP):
    """Quadrature: time, energy, rate, integrated rate, survival.
    'mass' acts along the force; the start energy and its split are kept."""
    g0 = gamma_of(START)
    w0, g_perp = COS * math.sqrt(g0), g0 * (1 - COS**2)
    w_dot = math.sqrt(H2M / mass) * force / HBAR
    t_end = (math.sqrt(gamma_of(WIDTH * N_REG) - g_perp) - w0) / w_dot
    t = np.linspace(0, t_end, 40001)
    e = energy_of((w0 + w_dot * t) ** 2 + g_perp)
    lam = rate(e, temp)
    hazard = cumulative_trapezoid(lam, t, initial=0)
    return t, e, lam, hazard, np.exp(-hazard)


# Regions; the rate rises with energy, so its value at the upper edge bounds it.
edges = WIDTH * np.arange(N_REG + 1)
bounds = rate(edges[1:])
for j in range(N_REG):
    assert np.all(rate(np.linspace(edges[j], edges[j + 1], 500))
                  <= bounds[j] * (1 + 1e-12))
k2_edges = (gamma_of(edges) * MASS / H2M).tolist()
bound_list = bounds.tolist()
j_start = int(np.searchsorted(edges, START) - 1)

t, e, lam, hazard, surv = curve()
mean_t = trapezoid(surv, t)
assert surv[-1] < 1e-6
assert abs(quad(lambda s: rate(energy_at(s)), 0, T_OBS)[0]
           - np.interp(T_OBS, t, hazard)) < 1e-6


# Path against the power law d(energy)/dt = force * group velocity.
def power(s, y):
    k = K_PAR + K_DOT * s
    return [FORCE * 2 * H2M / MASS * k / (HBAR * (1 + 2 * ALPHA * y[0]))]


path = solve_ivp(power, (0, 60), [START], rtol=1e-10, atol=1e-12)
assert abs(path.y[0, -1] - energy_at(60)) < 1e-7

# Boundary times by root finding on energy(t), against the signed-root rule.
cross = []
for edge in edges[1:-1]:
    for i in np.nonzero(np.diff(np.sign(e - edge)))[0]:
        cross.append(brentq(lambda s: energy_at(s) - edge, t[i], t[i + 1],
                            xtol=1e-12))
cross = np.sort(cross)
walk, k_par, j, clock = [], K_PAR, j_start, 0.0
while True:
    k_par, dt, step = next_edge(k_par, j, k2_edges)
    clock, j = clock + dt, j + step
    if j == N_REG:
        break
    walk.append(clock)
assert len(walk) == len(cross) and np.allclose(walk, cross, atol=1e-7)

stops = np.concatenate([[0], cross, [t[-1]]])
regions = [int(np.searchsorted(edges, energy_at((a + b) / 2)) - 1)
           for a, b in zip(stops[:-1], stops[1:])]


def candidate_hazard(time):
    return sum(bounds[r] * max(0.0, min(time, b) - a)
               for a, b, r in zip(stops[:-1], stops[1:], regions) if time > a)


area = cumulative_trapezoid(surv, t, initial=0)
mean_cand = sum(bounds[r] * (np.interp(b, t, area) - np.interp(a, t, area))
                for a, b, r in zip(stops[:-1], stops[1:], regions))
mean_cross = np.interp(cross, t, surv).sum()


def ks(times):
    """sqrt(N) times the largest gap between sampled and exact distribution."""
    u = np.sort(1 - np.exp(-np.interp(times, t, hazard)))
    n = len(u)
    i = np.arange(n)
    return math.sqrt(n) * max(np.max((i + 1) / n - u), np.max(u - i / n))


def mean_ok(sample, exact):
    return abs(sample.mean() - exact) < 5 * sample.std() / math.sqrt(len(sample))


N = 200000
good = simulate(k2_edges, bound_list, j_start, "carry hazard", N, 11)
loose_bounds = [b * (1 + 0.7 * (i % 3)) for i, b in enumerate(bound_list)]
loose = simulate(k2_edges, loose_bounds, j_start, "carry hazard", N // 2, 12)
redraw = simulate(k2_edges, bound_list, j_start, "redraw", N // 2, 13)
single = simulate([0.0, k2_edges[-1]], [bound_list[-1]], 0,
                  "carry hazard", 20000, 14)
wrong = simulate(k2_edges, bound_list, j_start, "carry time", N // 2, 15)

KS_LIMIT = 2.2     # exceeded by chance about once in 8000 correct runs
for run in (good, loose, redraw, single):
    assert run[:, 5].sum() == 0
    assert ks(run[:, 0]) < KS_LIMIT
    assert mean_ok(run[:, 0], mean_t)
assert ks(wrong[:, 0]) > 2 * KS_LIMIT
assert mean_ok(good[:, 1] + 1, mean_cand)
assert mean_ok(good[:, 2], mean_cross)
assert mean_ok(good[:, 3], mean_cand)
assert mean_ok(redraw[:, 3], mean_cand + mean_cross)
assert mean_ok(single[:, 1] + 1, bounds[-1] * mean_t)

# Survival to T_OBS with exactly n self-scatterings.
G_obs, L_obs = candidate_hazard(T_OBS), np.interp(T_OBS, t, hazard)
p_n, f_n = [], []
for n in range(3):
    p = math.exp(-G_obs) * (G_obs - L_obs) ** n / math.factorial(n)
    f = np.mean((good[:, 0] > T_OBS) & (good[:, 4] == n))
    assert abs(f - p) < 5 * math.sqrt(p * (1 - p) / N)
    p_n.append(p)
    f_n.append(f)

# Master equation for the mistaken rule that carries unused time.
table = np.array([5.0, 10.0, 20.0, 30.0, 40.0, 60.0])
wrong_surv = np.zeros(len(table))
timer = np.zeros(N_REG)
timer[j_start] = 1.0
for a, b, r in zip(stops[:-1], stops[1:], regions):
    def master(s, y, r=r):
        fire = bounds * y
        change = -fire
        change[r] += fire.sum() * (1 - rate(energy_at(s)) / bounds[r])
        return change
    sol = solve_ivp(master, (a, b), timer, rtol=1e-8, atol=1e-11,
                    dense_output=True)
    for i, s in enumerate(table):
        if a <= s < b:
            wrong_surv[i] = sol.sol(s).sum()
    timer = sol.y[:, -1]
exact_surv = np.interp(table, t, surv)
good_surv = np.array([np.mean(good[:, 0] > s) for s in table])
bad_surv = np.array([np.mean(wrong[:, 0] > s) for s in table])
assert np.all(abs(good_surv - exact_surv)
              < 5 * np.sqrt(exact_surv * (1 - exact_surv) / N))
assert np.all(abs(bad_surv - wrong_surv)
              < 5 * np.sqrt(wrong_surv * (1 - wrong_surv) / (N // 2)))

print(f"field {FIELD_MV} MV/cm; lattice {TEMP:.0f} K; mass {MASS} m_e; "
      f"alpha {ALPHA} 1/eV")
print(f"phonon {PHONON} eV; A_ac {A_AC} 1/fs; A_op {A_OP} 1/fs")
print(f"start energy {START} eV; cosine to force {COS}; k0 {K0:.4f} 1/nm")
print(f"k_par(0) {K_PAR:.4f} 1/nm; k_perp {math.sqrt(K_PERP2):.4f} 1/nm; "
      f"dk/dt {K_DOT:.5f} 1/(nm fs)")
t_turn = -K_PAR / K_DOT
print(f"turning time {t_turn:.3f} fs; least energy {energy_at(t_turn):.4f} eV")
print(f"physical rate at start {rate(START):.5f} 1/fs")
for r in range(1, 5):
    print(f"region {edges[r]:.1f}-{edges[r+1]:.1f} eV: bound {bounds[r]:.5f} 1/fs")
print("first crossings (fs):", " ".join(f"{c:.3f}" for c in cross[:5]))

R = 2.0
print(f"one flight by hand, drawn hazard {R}")
left, k_par, j, clock = R, K_PAR, j_start, 0.0
while True:
    k_edge, dt, step = next_edge(k_par, j, k2_edges)
    if left < bounds[j] * dt:
        break
    left -= bounds[j] * dt
    clock, k_par = clock + dt, k_edge
    print(f"  at {clock:.3f} fs: spent {bounds[j]*dt:.4f}, left {left:.4f}")
    j += step
clock += left / bounds[j]
assert abs(candidate_hazard(clock) - R) < 1e-7
print(f"  candidate at {clock:.3f} fs, energy {energy_at(clock):.4f} eV, "
      f"acceptance {rate(energy_at(clock))/bounds[j]:.4f}")

print(f"flights: main {N}; loose, redraw, wrong {N//2} each; single {len(single)}")
print("survival: t(fs) exact | carried hazard | carried time: theory, sampled")
for row in zip(table, exact_surv, good_surv, wrong_surv, bad_surv):
    print("  {:.0f}  {:.4f} | {:.4f} | {:.4f} {:.4f}".format(*row))
print(f"at {T_OBS:.0f} fs: G {G_obs:.4f}, Lambda {L_obs:.4f}")
for n in range(3):
    print(f"  survive with {n} self-scatterings: {p_n[n]:.4f}, "
          f"sampled {f_n[n]:.4f}")
au = sc.value("atomic unit of time") * 1e15
print(f"mean free time {mean_t:.3f} fs = {mean_t/au:.1f} a.u.; "
      f"sampled {good[:,0].mean():.3f} fs")
print(f"sqrt(N)*gap: tight {ks(good[:,0]):.2f}, loose {ks(loose[:,0]):.2f}, "
      f"redraw {ks(redraw[:,0]):.2f}, single {ks(single[:,0]):.2f}, "
      f"wrong {ks(wrong[:,0]):.1f}; limit {KS_LIMIT}")
print(f"candidates per flight {mean_cand:.4f}, sampled {good[:,1].mean()+1:.4f}")
print(f"crossings per flight {mean_cross:.4f}, sampled {good[:,2].mean():.4f}")
print(f"exponential draws with redraw {mean_cand+mean_cross:.4f}, "
      f"sampled {redraw[:,3].mean():.4f}")
print(f"single bound {bounds[-1]:.4f} 1/fs: candidates {bounds[-1]*mean_t:.3f}, "
      f"sampled {single[:,1].mean()+1:.3f}")
print(f"chance to reach {edges[-1]:.1f} eV ceiling {surv[-1]:.1e}")

# Sizes of neglected effects, with rough inputs.
end_energy = trapezoid(e * lam * surv, t)
print(f"mean energy at collision {end_energy:.4f} eV; "
      f"mean net distance {(end_energy-START)/FORCE:.2f} nm")
e99 = np.interp(math.log(100), hazard, e)
print(f"1% longest flights: end above {e99:.3f} eV, "
      f"net distance over {(e99-START)/FORCE:.1f} nm")
impact = 1e-4 * np.clip(e - 1.1, 0, None) ** 4
print(f"impact ionization per flight {trapezoid(impact*surv, t):.1e} "
      f"(rate 1e11/s at 1 eV above 1.1 eV)")
m_red, gap = 0.1, 1.12
wkb = math.pi / 2 * math.sqrt(m_red / (2 * H2M)) * gap**1.5 / FORCE
print(f"interband tunnelling exponent {wkb:.1f} "
      f"(gap {gap} eV, reduced mass {m_red} m_e)")


def mean_free(**change):
    s = curve(**change)
    return trapezoid(s[4], s[0])


print(f"mean free time, mass along force 0.19: {mean_free(mass=0.19):.2f} fs; "
      f"0.92: {mean_free(mass=0.92):.2f} fs")
print(f"mean free time at 400 K {mean_free(temp=400.0):.2f} fs; "
      f"at half field {mean_free(force=FORCE/2):.2f} fs")
print(f"broadening hbar*rate: {HBAR*rate(START):.4f} eV at start, "
      f"{HBAR*rate(1.0):.4f} eV at 1 eV")
t_hot, dens = 2000.0, 1e19
nc = 12 * (MASS * KB * t_hot / (4 * math.pi * H2M)) ** 1.5 * 1e21
print(f"parabolic-band estimate of state filling at start energy {dens/nc*math.exp(-START/(KB*t_hot)):.1e} "
      f"({dens:.0e} cm^-3, electrons at {t_hot:.0f} K)")
print(f"share of flights passing 1 eV {np.interp(1.0, e[t > t_turn], surv[t > t_turn]):.4f}")
print("verified")
```

Printed output:

```
field 0.5 MV/cm; lattice 300 K; mass 0.32 m_e; alpha 0.5 1/eV
phonon 0.06 eV; A_ac 0.01 1/fs; A_op 0.03 1/fs
start energy 0.42 eV; cosine to force -0.3; k0 2.0660 1/nm
k_par(0) -0.6198 1/nm; k_perp 1.9708 1/nm; dk/dt 0.07596 1/(nm fs)
turning time 8.159 fs; least energy 0.3874 eV
physical rate at start 0.04334 1/fs
region 0.2-0.4 eV: bound 0.04140 1/fs
region 0.4-0.6 eV: bound 0.06164 1/fs
region 0.6-0.8 eV: bound 0.08407 1/fs
region 0.8-1.0 eV: bound 0.10893 1/fs
first crossings (fs): 3.107 13.212 29.658 39.096 47.020
one flight by hand, drawn hazard 2.0
  at 3.107 fs: spent 0.1915, left 1.8085
  at 13.212 fs: spent 0.4184, left 1.3902
  at 29.658 fs: spent 1.0137, left 0.3765
  candidate at 34.136 fs, energy 0.6888 eV, acceptance 0.8482
flights: main 200000; loose, redraw, wrong 100000 each; single 20000
survival: t(fs) exact | carried hazard | carried time: theory, sampled
  5  0.8114 | 0.8112 | 0.7812 0.7786
  10  0.6633 | 0.6632 | 0.5790 0.5773
  20  0.4323 | 0.4321 | 0.3547 0.3548
  30  0.2524 | 0.2526 | 0.2088 0.2063
  40  0.1207 | 0.1208 | 0.1222 0.1207
  60  0.0107 | 0.0105 | 0.0375 0.0377
at 20 fs: G 1.0283, Lambda 0.8385
  survive with 0 self-scatterings: 0.3576, sampled 0.3580
  survive with 1 self-scatterings: 0.0678, sampled 0.0672
  survive with 2 self-scatterings: 0.0064, sampled 0.0064
mean free time 19.889 fs = 822.2 a.u.; sampled 19.878 fs
sqrt(N)*gap: tight 0.46, loose 1.33, redraw 0.61, single 0.67, wrong 33.7; limit 2.2
candidates per flight 1.1945, sampled 1.1939
crossings per flight 1.9459, sampled 1.9454
exponential draws with redraw 3.1405, sampled 3.1436
single bound 0.4996 1/fs: candidates 9.937, sampled 9.969
chance to reach 3.0 eV ceiling 2.1e-09
mean energy at collision 0.5433 eV; mean net distance 2.47 nm
1% longest flights: end above 1.383 eV, net distance over 19.3 nm
impact ionization per flight 3.6e-07 (rate 1e11/s at 1 eV above 1.1 eV)
interband tunnelling exponent 42.7 (gap 1.12 eV, reduced mass 0.1 m_e)
mean free time, mass along force 0.19: 18.46 fs; 0.92: 22.21 fs
mean free time at 400 K 17.07 fs; at half field 22.73 fs
broadening hbar*rate: 0.0285 eV at start, 0.0717 eV at 1 eV
parabolic-band estimate of state filling at start energy 1.9e-03 (1e+19 cm^-3, electrons at 2000 K)
share of flights passing 1 eV 0.0609
verified
```
